### Fixing the question

**Student:** I have a silicon wafer 200 mm in diameter and 725 µm thick, with a bow of 20 µm. A chuck pulls it flat. The bow is vertical, so why should a mark on the front surface move sideways?

**Lecturer:** Because the mark doesn't sit on the midplane. First, the conventions. Let $t$ be the thickness, $R$ the wafer radius and $r$ the horizontal distance from the axis. The wafer is free of stress when it is bowed, and its midplane is then a spherical cap. The bow $B$ is the height of the midplane's centre above the plane through the midplane's rim, with the front surface facing up. So $B>0$ means a convex front. The radial displacement $u_r$ runs from the free state to the flattened state and is positive outward. The claim is

$$u_r(r)=-\frac{tB}{R^2}\,r,\qquad |u_r(R)|=\frac{t|B|}{R}.$$

It holds to first order in $B$.

**Student:** Where does the full thickness come from? The front surface is only $t/2$ from the midplane.

**Lecturer:** The rim slope of the cap is $2B/R$, to first order. Multiply it by the lever arm $t/2$ and the two factors of 2 cancel. Let me derive that properly.

### First derivation: the geometry of normals

**Lecturer:** Take $B>0$ and call the radius of the midplane sphere $\rho$. The sphere's centre lies a distance $\rho-B$ below the rim plane, so Pythagoras gives

$$R^2+(\rho-B)^2=\rho^2\quad\Rightarrow\quad \rho=\frac{R^2+B^2}{2B}.$$

For your wafer $\rho$ is 250 m.

Pick a midplane point at horizontal distance $r$. The normal there points away from the sphere's centre, so the horizontal part of the unit normal is $r/\rho$, directed outward. The front-surface point on that normal is a distance $t/2$ along it. Its horizontal distance from the axis is therefore

$$r_\text{front}^\text{free}=r+\frac t2\,\frac r\rho .$$

Now flatten the wafer. I assume that the material line along the normal stays straight, keeps its length and stays normal to the midplane. I also neglect midplane strain and keep the midplane point at $r$. The line is now vertical, so

$$r_\text{front}^\text{flat}=r .$$

Subtract the free position from the flat one:

$$u_r=-\frac{t\,r}{2\rho}=-\frac{tB\,r}{R^2+B^2}.$$

To first order in $B$ this is $-tBr/R^2$. For $B<0$ the normals lean inward instead, and the same formula holds with its sign reversed by $B$.

**Student:** You labelled the mark by the $r$ of the midplane point below it, not by its own starting position.

**Lecturer:** The two labels differ by $tr/(2\rho)$, which is itself of first order in $B$. Putting one in place of the other inside $u_r$ changes $u_r$ at second order. The first-order result is the same for both.

**Student:** And the direction? I would have guessed that flattening spreads a dome outward.

**Lecturer:** On a convex front, the normals fan out. Flattening makes them parallel, so the front points move inward. On a concave front they move outward. The back surface has lever arm $-t/2$, so it moves by the same amount in the opposite direction.

### Second derivation: elasticity without assumed normals

**Student:** I object to the straight normals. You assumed how the material deforms, and then you read off the deformation.

**Lecturer:** Then let us drop that assumption and solve the three-dimensional elastic problem. I assume that your wafer has (001) faces. Put $x$ and $y$ along the in-plane cube axes and $z$ upward from the midplane. The cubic elastic constants are $C_{11}$, $C_{12}$ and $C_{44}$. I keep terms of first order in $B$, so the equations can be written on a flat disk.

Try a stress that is equal in both in-plane directions and linear in $z$:

$$\sigma_{xx}=\sigma_{yy}=M a z,\qquad \text{all other components zero},$$

where $a$ is an unknown constant and $M$ will follow from Hooke's law. The in-plane stresses depend on $z$ alone, so $\partial_x\sigma_{xx}=\partial_y\sigma_{yy}=0$ and equilibrium holds without body forces. The faces carry no traction.

Let the equal in-plane strains be $\varepsilon_{xx}=\varepsilon_{yy}=az$. The condition $\sigma_{zz}=0$ reads

$$C_{11}\varepsilon_{zz}+2C_{12}\,az=0\quad\Rightarrow\quad \varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,az .$$

Hooke's law for $\sigma_{xx}$ then gives

$$\sigma_{xx}=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)az,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .$$

All shear strains vanish because all shear stresses do. Integrating the strains, with the centre fixed and no rigid rotation, yields

$$u_x=azx,\qquad u_y=azy,\qquad u_z=-\frac a2(x^2+y^2)-\frac{C_{12}}{C_{11}}\,az^2 .$$

**Student:** Check the shear. Your $u_x$ depends on $z$.

**Lecturer:** It does, and $\partial_z u_x=ax$. But $\partial_x u_z=-ax$, so the sum is zero. The $yz$ shear cancels in the same way, and $\partial_y u_x+\partial_x u_y=0$.

Now bring in the chuck. To first order in $B$, the free back surface has the height

$$B\left(1-\frac{r^2}{R^2}\right)-\frac t2 .$$

Add $u_z$ at $z=-t/2$. The sum must not depend on $r$, so the terms in $r^2$ must cancel:

$$-\frac{B}{R^2}-\frac a2=0\quad\Rightarrow\quad a=-\frac{2B}{R^2}.$$

The in-plane displacement at the front, $z=t/2$, points along the radius and equals

$$u_r=a\,\frac t2\,r=-\frac{tB}{R^2}\,r .$$

This is the first result again. The elastic constants have dropped out, and the straight normals have come out of the solution: $u_x$ and $u_y$ are linear in $z$, and the transverse shear is zero.

**Student:** You guessed the stress. Another solution might exist.

**Lecturer:** The guess fixes the loading: traction-free faces and a rim traction $Maz$ along the outward radius. For a positive definite stiffness, Kirchhoff's uniqueness theorem says that linear elasticity has one displacement field for given tractions, up to a rigid motion. We have fixed the rigid motion.

**Student:** But a chuck that applies no traction to the faces is a strange chuck.

**Lecturer:** In this model the flattening load is a moment at the rim. Its magnitude per unit length of rim is

$$m=\left|\int_{-t/2}^{t/2} M a z^2\,dz\right|=\frac{M|a|t^3}{12}=\frac{M t^3|B|}{6R^2}.$$

With the elastic constants compiled by Oses 2018, $M$ is 180 GPa and $m$ is 0.0229 N m per metre of rim. A rim free of moment would contradict this stress field. So "flattened" here means held flat right up to the rim, with that moment supplied.

### Pure magnification, with numbers

**Student:** Why call it a magnification? It could be some other distortion that happens to grow toward the rim.

**Lecturer:** Write the displacement as a vector, with $\mathbf x$ the in-plane position:

$$\mathbf u(\mathbf x)=\mu\,\mathbf x,\qquad \mu=-\frac{tB}{R^2}.$$

The separation of two marks changes from $\mathbf x_2-\mathbf x_1$ to $(1+\mu)(\mathbf x_2-\mathbf x_1)$. Each separation is scaled by the same factor, whatever its direction or place. If you remove this one scale factor from the measured positions, the first-order displacement leaves no residue.

For your wafer:

| Quantity | Formula | Value |
|---|---|---|
| Rim slope of the free midplane | $2\lvert B\rvert/R$ | 4.00 × 10⁻⁴ rad |
| Magnification, magnitude | $t\lvert B\rvert/R^2$ | 1.45 × 10⁻⁶ |
| Displacement at the rim | $t\lvert B\rvert/R$ | 145 nm |
| Stress at the front surface, magnitude | $Mt\lvert B\rvert/R^2$ | 0.261 MPa |

The first three values need no elastic constant. The stress uses the same $M$ as before.

**Student:** Suppose I print a pattern while the wafer is flat, release it, and flatten it again. Do I get this displacement between the two flat states?

**Lecturer:** No, provided the free shape is unchanged and the deformation is elastic. Release moves the marks by $-u_r$, and flattening moves them by $+u_r$. The sum is zero. The formula compares the free state with the flat state.

### Two objections about the midplane

**Student:** Gauss's theorem says that a spherical surface can't be laid flat without strain. So your unstrained midplane is impossible.

**Lecturer:** Correct, and the strain enters at order $B^2$. We can calculate the resulting rim motion. Let $\mathbf v$ be the horizontal displacement of the midplane and $w=B(1-r^2/R^2)$ its free height. Comparing squared lengths before and after flattening gives the thin-plate midplane strain

$$e_{ij}=\tfrac12(\partial_i v_j+\partial_j v_i)-\tfrac12\,\partial_i w\,\partial_j w .$$

Let $N_{ij}$ be the in-plane force per unit length. I assume no friction on the chuck and no net in-plane force at the rim. Then $\partial_jN_{ij}=0$ inside and $N_{ij}n_j=0$ at the rim, where $\mathbf n$ is the outward normal. Integration by parts gives

$$\int N_{ii}\,dA=\oint x_iN_{ij}n_j\,ds-\int x_i\,\partial_jN_{ij}\,dA=0 .$$

For (001) faces in plane stress, $N_{ii}=tM e_{ii}$, so $\int e_{ii}\,dA=0$ as well. Insert the strain and use the divergence theorem:

$$\oint \mathbf v\cdot\mathbf n\,ds=\frac12\int|\nabla w|^2dA=\frac12\int_0^R\frac{4B^2r^2}{R^4}\,2\pi r\,dr=\pi B^2 .$$

Dividing by $2\pi R$, the midplane rim moves outward on average by $B^2/(2R)$. That is 2 nm for your wafer. Its ratio to the first-order displacement is $|B|/(2t)$, or 1.38 percent.

**Student:** What if the back surface sticks, so that its points can't slide?

**Lecturer:** Then the midplane has to strain at first order. Add a uniform in-plane strain $\varepsilon_0$, so that $u_r=(az+\varepsilon_0)r$. Zero displacement at $z=-t/2$ requires $\varepsilon_0=at/2$. At the front this gives

$$u_r=atr=-\frac{2tB}{R^2}\,r ,$$

twice the earlier value. The price is a net in-plane force per unit length $M\varepsilon_0t$, which the rim load must supply if the faces carry no shear traction. With no shear traction on the faces and no net in-plane force at the rim, $\varepsilon_0=0$ and the original result stands.

### What each route assumes

**Student:** So what did each derivation need?

**Lecturer:** Both need a spherical bow, uniform thickness, a wafer held flat up to its rim, and first order in $B$. Beyond that they differ.

**The geometric route assumes:**

- material lines normal to the midplane stay straight, normal and of fixed length;
- midplane strain is neglected, and midplane points keep their horizontal positions.

It uses no elastic law and no crystal orientation.

**The elastic route assumes:**

- a bowed state free of stress;
- linear elasticity with a positive definite cubic stiffness, and (001) faces;
- traction-free faces and a rim traction linear in $z$, with a moment but no net in-plane force.

It doesn't assume straight normals or an unstrained midplane. To first order in $B$, it derives both.